# Nucleation at a soft planar defect and the Kronmüller equation

Dear colleague,

The coercivity of your sintered SmCo$_5$ magnet can be modelled by asking at what reverse field a grain with one magnetically soft layer loses its stability. This letter derives the answer,

$$H_c=\alpha_K\,\alpha_\psi\,\frac{2K}{\mu_0M_s}-N_{\rm eff}M_s ,$$

$$\alpha_K=1-\frac{A}{4Kr_0^2}\left(\sqrt{1+\frac{4\,\Delta K\,r_0^2}{A}}-1\right)^2 ,$$

and marks which parts follow from the energy and which part is a closing premise.

## 1. Premises and conventions

I use SI units. The unit vector along the magnetisation is $\mathbf m$, the exchange energy density is $A|\nabla\mathbf m|^2$, and the uniaxial anisotropy energy density is $K(z)(1-m_x^2)$. All fields $H$ below are positive magnitudes of fields that oppose the initial magnetisation.

1. **The grain.** The saturation magnetisation $M_s$ and the exchange stiffness $A$ are uniform. The easy axis is $x$, and initially $\mathbf m=+\hat{\mathbf x}$.
2. **The defect.** The soft layer is planar, with its normal along $z$, so the easy axis lies in its plane. Its anisotropy profile is
$$K(z)=K-\Delta K\,\mathrm{sech}^2(z/r_0),\qquad 0<\Delta K\le K .$$
The grain extends far enough on both sides for integrals over $z$ to run from $-\infty$ to $\infty$, and for the hard material far from the defect to determine the grain's average magnetisation.
3. **The local field.** The stray field of the saturated surroundings is uniform near the defect. It adds to the applied reverse field $H$ along the same direction, giving
$$H_{\rm loc}=H+N_{\rm eff}M_s .$$
4. **Reversal.** There is no thermal activation. Once the initial state is unstable, the whole grain reverses. All grains of the model magnet have the same parameters, and the formula for $H_c$ is restricted to misorientations $\psi\le45^\circ$. The average magnetisation component opposite to the field then does not change sign before the instability, as Section 6 shows, so the applied field at this instability is $H_c$.
5. **Misorientation.** If the field makes an angle $\psi$ with the easy axis, the nucleation field is lowered by the same factor $\alpha_\psi$ as in a uniform grain. Section 6 derives that factor and identifies two limits in which this premise follows from the energy.

Until Section 6 the field is aligned with the easy axis, $\psi=0$.

## 2. Reduction to one dimension

Let the magnetisation deviate slightly from $+\hat{\mathbf x}$, with small components $m_y$ and $m_z$. Normalisation gives $m_x\simeq1-(m_y^2+m_z^2)/2$. The energy density in the reverse field is $+\mu_0M_sH_{\rm loc}m_x$, so the energy change to second order is

$$\delta E=\int dV\left\{A\left(|\nabla m_y|^2+|\nabla m_z|^2\right)+\left[K(z)-\tfrac12\mu_0M_sH_{\rm loc}\right](m_y^2+m_z^2)\right\}+\frac{\mu_0}{2}\int dV\,|\mathbf h|^2 .$$

Here $\mathbf h$ is the stray field created by the deviation. I take deviations that are periodic over a large area $S$ in the $xy$ plane and vanish at large $|z|$.

The stray-field term and the squared derivatives along $x$ and $y$ cannot be negative. Dropping them leaves a lower bound in which $m_y$ and $m_z$ each contribute, along every line parallel to $z$, the functional

$$F[\varphi]=\int_{-\infty}^{\infty}dz\left\{A\left(\frac{d\varphi}{dz}\right)^2+\left[K(z)-\tfrac12\mu_0M_sH_{\rm loc}\right]\varphi^2\right\}.$$

If $F$ is non-negative for every $\varphi$, then so is $\delta E$.

Conversely, suppose that $F$ is negative for some $\varphi(z)$. Choose $m_y=\varphi(z)$ and $m_z=0$. This deviation has no derivative along $x$ or $y$. Its divergence is $\partial m_y/\partial y=0$, so it creates no volume charge and no stray field. The bound is then attained, with $\delta E=S\,F[\varphi]$. The sign of $F$ therefore decides stability against all the small deviations considered, including those that vary within the plane.

## 3. The Pöschl–Teller problem

Making $F$ stationary gives the linearised equation

$$-A\frac{d^2\varphi}{dz^2}-\Delta K\,\mathrm{sech}^2\!\left(\frac{z}{r_0}\right)\varphi=\left(\tfrac12\mu_0M_sH_{\rm loc}-K\right)\varphi .$$

This has the form of a Schrödinger equation with a Pöschl–Teller well. Introduce $\xi=z/r_0$ and define $s>0$ by

$$s(s+1)=\frac{\Delta K\,r_0^2}{A},\qquad s=\frac12\left(\sqrt{1+\frac{4\,\Delta K\,r_0^2}{A}}-1\right).$$

The positive root is the one chosen. With

$$\kappa=\frac{r_0^2}{A}\left(K-\tfrac12\mu_0M_sH_{\rm loc}\right),$$

the functional becomes

$$F=\frac{A}{r_0}\int_{-\infty}^{\infty}d\xi\left[\varphi_\xi^2-s(s+1)\,\mathrm{sech}^2\xi\;\varphi^2+\kappa\,\varphi^2\right],$$

where the subscript denotes a derivative.

The lowest eigenvalue follows from completing a square. Expansion gives

$$(\varphi_\xi+s\tanh\xi\,\varphi)^2=\varphi_\xi^2+s\tanh\xi\,(\varphi^2)_\xi+s^2\tanh^2\xi\,\varphi^2 .$$

The middle term is rewritten with the product rule:

$$s\tanh\xi\,(\varphi^2)_\xi=(s\tanh\xi\,\varphi^2)_\xi-s\,\mathrm{sech}^2\xi\,\varphi^2 .$$

Together with $\tanh^2\xi=1-\mathrm{sech}^2\xi$ this yields

$$(\varphi_\xi+s\tanh\xi\,\varphi)^2=\varphi_\xi^2-s(s+1)\,\mathrm{sech}^2\xi\,\varphi^2+s^2\varphi^2+(s\tanh\xi\,\varphi^2)_\xi .$$

The last term integrates to zero because $\varphi$ vanishes at infinity. Hence

$$F=\frac{A}{r_0}\int_{-\infty}^{\infty}d\xi\left[(\varphi_\xi+s\tanh\xi\,\varphi)^2+(\kappa-s^2)\varphi^2\right].$$

For $\kappa>s^2$ both terms are non-negative, and $F$ is positive for every non-zero $\varphi$. The square vanishes when $\varphi_\xi=-s\tanh\xi\,\varphi$, whose solution is

$$u(\xi)=\mathrm{sech}^s\xi .$$

This function is square-integrable for every $s>0$, so it is an admissible deviation. For $\kappa<s^2$ it makes $F$ negative. The saturated state therefore becomes unstable as $\kappa$ falls through $s^2$, and the nucleation mode is $u$. At large $|z|$ the mode decays as $e^{-s|z|/r_0}$.

## 4. The nucleation field

Setting $\kappa=s^2$ gives the local nucleation field $H_N$:

$$\tfrac12\mu_0M_sH_N=K-\frac{A s^2}{r_0^2}.$$

Division by $K$ gives

$$H_N=\alpha_K\frac{2K}{\mu_0M_s},\qquad \alpha_K=1-\frac{A s^2}{K r_0^2}.$$

Inserting the explicit $s$ reproduces the expression for $\alpha_K$ at the head of this letter.

A second form shows how the defect acts. From the definition of $s$, $A/r_0^2=\Delta K/[s(s+1)]$, so

$$\alpha_K=1-\frac{\Delta K}{K}\,\frac{s}{s+1}.$$

Since $s/(s+1)$ lies between 0 and 1, $\alpha_K$ lies between $1-\Delta K/K$ and 1. Exchange with the hard surroundings thus keeps the nucleation field above that of a uniform material with the anisotropy of the defect's centre.

The two limits in the defect width are:

- **Wide defect.** As $r_0\to\infty$, $s\to\infty$ and $\alpha_K\to1-\Delta K/K$. The centre of the layer alone then sets the nucleation field.
- **Narrow defect.** As $r_0\to0$, $s\simeq\Delta K r_0^2/A$, and to leading order
$$1-\alpha_K\simeq\frac{(\Delta K)^2r_0^2}{AK}.$$
Halving the width of a narrow defect therefore reduces the loss of nucleation field by a factor of four.

## 5. Does the rotation stop at a small angle?

Loss of linear stability could in principle lead to a small, reversible rotation. The next order of the energy excludes this.

For rotation in the defect plane, write $\mathbf m=(\cos\varphi,\sin\varphi,0)$. The energy per area is

$$\frac{E}{S}=\int dz\left[A\left(\frac{d\varphi}{dz}\right)^2+K(z)\sin^2\varphi+\mu_0M_sH_{\rm loc}\cos\varphi\right].$$

Put $\varphi=c\,u$ with a small amplitude $c$. At $H_{\rm loc}=H_N$ the quadratic part vanishes. There is no cubic part, because the energy is even in $\varphi$. A correction to the shape of order $c^3$ changes the energy only at order $c^6$, because $u$ satisfies the linearised equation. The fourth-order terms of $\sin^2\varphi$ and $\cos\varphi$ are $-\varphi^4/3$ and $\varphi^4/24$. With $\mu_0M_sH_N=2\alpha_KK$, the leading energy change is

$$\frac{\delta E}{S}=-\frac{K c^4}{3}\int dz\left[\frac{K(z)}{K}-\frac{\alpha_K}{4}\right]u^4 .$$

To average $K(z)$ over $u^4$, integrate the identity

$$\frac{d}{d\xi}\left(\tanh\xi\,\mathrm{sech}^{p}\xi\right)=(p+1)\,\mathrm{sech}^{p+2}\xi-p\,\mathrm{sech}^{p}\xi$$

over all $\xi$ with $p=4s$. The left side gives zero, so the average of $\mathrm{sech}^2\xi$ weighted by $u^4$ is $4s/(4s+1)$. The average $J$ of the square bracket is then

$$J=1-\frac{\Delta K}{K}\frac{4s}{4s+1}-\frac14\left(1-\frac{\Delta K}{K}\frac{s}{s+1}\right).$$

Collecting terms gives

$$J=\frac34\left(1-\frac{\Delta K}{K}\right)+\frac{\Delta K}{K}\,\frac{3}{(4s+1)(4s+4)} .$$

Both terms are non-negative for $0<\Delta K\le K$, and the second is positive. Hence $J>0$, and the energy falls as soon as the mode grows, even at $H_{\rm loc}=H_N$. The rotation does not settle at a small angle near the saturated state. That the subsequent reversal runs through the whole grain remains premise 4.

## 6. The misorientation factor

Now let the field lie in the defect plane and make an angle $\psi$ with the $-x$ direction, where $0<\psi<\pi/2$. For a uniform grain rotating coherently in this plane, the energy density is

$$K\sin^2\varphi+\mu_0M_sH_{\rm loc}\cos(\varphi+\psi).$$

Define $\eta$ by $\mu_0M_sH_{\rm loc}=2\eta K$, and let $\eta_x=\eta\cos\psi$ and $\eta_y=\eta\sin\psi$. Division of the energy density by twice the anisotropy constant gives

$$\epsilon(\varphi)=\tfrac12\sin^2\varphi+\eta_x\cos\varphi-\eta_y\sin\varphi .$$

The metastable equilibrium disappears when the first and second derivatives vanish together:

$$\sin\varphi\cos\varphi-\eta_x\sin\varphi-\eta_y\cos\varphi=0,$$

$$\cos^2\varphi-\sin^2\varphi-\eta_x\cos\varphi+\eta_y\sin\varphi=0 .$$

Multiply the first equation by $\sin\varphi$, the second by $\cos\varphi$, and add. The result is $\eta_x=\cos^3\varphi$. Multiply the first by $\cos\varphi$, the second by $\sin\varphi$, and subtract. The result is $\eta_y=\sin^3\varphi$. Therefore $\eta_x^{2/3}+\eta_y^{2/3}=1$, and the switching value of $\eta$ is

$$\alpha_\psi=\left(\cos^{2/3}\psi+\sin^{2/3}\psi\right)^{-3/2}.$$

This is the Stoner–Wohlfarth factor. It tends to 1 as $\psi\to0$.

For the grain with a defect, premise 5 sets the local nucleation field to $2\alpha_K\alpha_\psi K/(\mu_0M_s)$. In two limits this product follows from the energy of coherent or planar rotation:

- For $\Delta K\to0$, $\alpha_K\to1$, and the product is the uniform-grain result just derived.
- For $r_0\to\infty$ at fixed $\psi$, use the torque balance in the scaled coordinate,
$$\frac{2A}{r_0^2}\varphi_{\xi\xi}=K(\xi)\sin2\varphi-\mu_0M_sH_{\rm loc}\sin(\varphi+\psi).$$
The exchange term drops out, and each plane obeys the uniform law with its own $K(\xi)$. The central plane has the smallest anisotropy, so it loses its equilibrium first, at $2\alpha_\psi(K-\Delta K)/(\mu_0M_s)$. This equals the product, because $\alpha_K\to1-\Delta K/K$.

Between these limits, for $\psi\ne0$, the factorisation is a premise of the model.

The sign of the magnetisation before the instability follows from the uniform-grain solution. The component opposite to the field is $M_s\cos(\varphi+\psi)$. In the metastable state $\varphi$ grows with $\eta$, because $d\varphi/d\eta=\sin(\varphi+\psi)/\epsilon''(\varphi)>0$. It ends at the switching point, where $\tan\varphi=(\eta_y/\eta_x)^{1/3}=\tan^{1/3}\psi$. For $\psi\le45^\circ$ this angle is at most $45^\circ$, so $\cos(\varphi+\psi)>0$ at all smaller fields. In the grain with a defect, the hard material far from the defect follows the same solution, and the instability comes at the smaller value $\eta=\alpha_K\alpha_\psi$. The average component is therefore still positive there.

## 7. From the local field to the coercive field

Reversal begins when the local field reaches its nucleation value. By premises 3 and 4, for $\psi\le45^\circ$,

$$H_c+N_{\rm eff}M_s=\alpha_K\alpha_\psi\frac{2K}{\mu_0M_s},$$

and therefore

$$H_c=\alpha_K\alpha_\psi\frac{2K}{\mu_0M_s}-N_{\rm eff}M_s .$$

The minus sign expresses that the stray field already supplies part of the reverse field. The material's resistance to nucleation enters through the first term, and the field of the surroundings enters through the second.

## 8. Numerical illustration for a sintered SmCo$_5$ magnet

The following values are all assumed parameters of a model magnet, so the results belong to the model and are not measured properties of SmCo$_5$.

| Assumed parameter | Value |
|---|---|
| Anisotropy constant $K$ | 1.7 × 10⁷ J/m³ |
| Exchange stiffness $A$ | 1.2 × 10⁻¹¹ J/m |
| Saturation magnetisation $M_s$ | 8.5 × 10⁵ A/m |
| Relative anisotropy deficit $\Delta K/K$ | 0.8 |
| Defect width parameter $r_0$ | 2 nm |
| Misorientation $\psi$ | 10° |
| Stray-field factor $N_{\rm eff}$ | 1 |

First, the defect strength is $\Delta K r_0^2/A=$ 4.53, which gives $s=$ 1.69. The nucleation mode then decays outside the defect over the length $r_0/s=$ 1.19 nm.

Second, the two reduction factors are $\alpha_K=$ 0.498 and $\alpha_\psi=$ 0.674.

Third, the fields, expressed as flux densities, are:

| Quantity | Value |
|---|---|
| Uniform aligned grain, $\mu_0H_N/\alpha_K$ | 40.0 T |
| Aligned grain with defect, $\mu_0H_N$ | 19.9 T |
| Misaligned grain with defect, $\alpha_\psi\mu_0H_N$ | 13.4 T |
| Stray-field contribution, $\mu_0N_{\rm eff}M_s$ | 1.07 T |

Subtracting the last row from the one above it gives the coercive field of the model magnet, $\mu_0H_c=$ 12.3 T.